# How precisely do five films fix the growth per cycle?: a numerical check

```python
# Result under test: five films grown for 100, 200, ..., 500 cycles, each with
# an independent thickness error of standard deviation sigma = 0.2 nm, give a
# least-squares growth per cycle (free intercept) with standard deviation
# sigma / sqrt(S), S = sum (N_i - mean N)^2, which is about 0.0006 nm/cycle.
# Symbols: N cycles, h thickness (nm), g growth per cycle (nm/cycle),
# b intercept (nm), w weights that turn thicknesses into the fitted slope.
import numpy as np
from scipy.stats import norm, t as student_t

rng = np.random.default_rng(12345)
trials = 200000

cycles = np.array([100.0, 200.0, 300.0, 400.0, 500.0])
n_films = len(cycles)
sigma = 0.2            # nm
growth = 0.1           # nm/cycle, rough typical value
delay = 10.0           # cycles, assumed
readings = np.array([9.1, 18.8, 29.2, 38.9, 49.1])   # nm, invented data
scale_error = 0.01     # shared fractional gauge error, assumed
run_variation = 0.01   # fractional run-to-run variation of growth, assumed
fade_cycles = 50.0     # decay length of the nucleation transient, assumed
temp_coeff = -0.002    # fractional change of growth per K, assumed
temp_offset = 2.0      # K, assumed

design = np.column_stack([np.ones(n_films), cycles])


def fit_line(h):
    """Direct least-squares solution: returns intercept and slope."""
    return np.linalg.lstsq(design, h, rcond=None)[0]


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# Derived formulas
mean_cycles = cycles.mean()
S = np.sum((cycles - mean_cycles) ** 2)
w = (cycles - mean_cycles) / S
slope_sd = sigma / np.sqrt(S)
line = growth * (cycles - delay)
true_intercept = -growth * delay

# Weights against the direct solution, for the invented readings
slope = w @ readings
intercept = readings.mean() - slope * mean_cycles
assert np.allclose(fit_line(readings), [intercept, slope], atol=1e-10)
residuals = readings - intercept - slope * cycles
s_est = np.sqrt(np.sum(residuals ** 2) / (n_films - 2))

# Equal-spacing sum for several numbers of films
for n in range(2, 13):
    x = 100.0 * np.arange(1, n + 1)
    assert close(np.sum((x - x.mean()) ** 2), 100.0**2 * n * (n*n - 1) / 12, 1e-12)

# Repeated experiments; sampling error of a standard deviation is about 0.2 %
noise = sigma * rng.standard_normal((n_films, trials))
data = line[:, None] + noise
fits = fit_line(data)
sim_sd = fits[1].std()
assert close(sim_sd, slope_sd, 0.01)
assert abs(fits[1].mean() - growth) < 5 * slope_sd / np.sqrt(trials)
half_range = sigma * np.sqrt(3.0)
flat_noise = rng.uniform(-half_range, half_range, (n_films, trials))
sim_sd_flat = fit_line(line[:, None] + flat_noise)[1].std()
assert close(sim_sd_flat, slope_sd, 0.01)
assert abs(slope_sd - 0.0006) < 0.00005

# End films alone, and a line forced through the origin
ends_sd = np.sqrt(2.0) * sigma / (cycles[-1] - cycles[0])
ends_slopes = (data[-1] - data[0]) / (cycles[-1] - cycles[0])
assert close(ends_slopes.std(), ends_sd, 0.01)
origin_sd = sigma / np.sqrt(np.sum(cycles ** 2))
origin_bias = true_intercept * cycles.sum() / np.sum(cycles ** 2)
origin_fits = np.linalg.lstsq(cycles[:, None], data, rcond=None)[0][0]
assert close(origin_fits.std(), origin_sd, 0.01)
assert close(origin_fits.mean() - growth, origin_bias, 0.01)

# Coverage of 95 % intervals when sigma is estimated from the residuals
z95 = norm.ppf(0.975)
t95 = student_t.ppf(0.975, n_films - 2)
sim_res = data - design @ fits
sim_s = np.sqrt(np.sum(sim_res ** 2, axis=0) / (n_films - 2))
miss = np.abs(fits[1] - growth)
cover_known = np.mean(miss < z95 * slope_sd)
cover_t = np.mean(miss < t95 * sim_s / np.sqrt(S))
cover_z = np.mean(miss < z95 * sim_s / np.sqrt(S))
assert abs(cover_known - 0.95) < 0.004
assert abs(cover_t - 0.95) < 0.004
assert abs(cover_z - (2 * student_t.cdf(z95, n_films - 2) - 1)) < 0.005

# Shared offset and shared scale error
assert abs(fit_line(line + 1.5)[1] - growth) < 1e-12
scale_shift = scale_error * growth
assert close(fit_line(line * (1 + scale_error))[1] - growth, scale_shift, 1e-8)

# Independent run-to-run variation of growth
run_sd = np.sqrt(np.sum((w * run_variation * growth * cycles) ** 2))
total_sd = np.hypot(slope_sd, run_sd)
run_factor = run_variation * rng.standard_normal((n_films, trials))
run_noise = growth * cycles[:, None] * run_factor
assert close(fit_line(line[:, None] + run_noise)[1].std(), run_sd, 0.01)
assert close(fit_line(data + run_noise)[1].std(), total_sd, 0.01)
assert scale_shift > slope_sd and run_sd > slope_sd

# Nucleation transient: formula against growth added cycle by cycle
transient_shift = np.sum(w * growth * delay * np.exp(-cycles / fade_cycles))
k = np.arange(1, int(cycles[-1]) + 1)
per_cycle = growth * (1 - delay / fade_cycles * np.exp(-(k - 0.5) / fade_cycles))
grown = np.cumsum(per_cycle)[cycles.astype(int) - 1]
assert close(fit_line(grown)[1] - growth, transient_shift, 1e-3)

# Temperature offset changes the growth itself
temp_shift = growth * temp_coeff * temp_offset
warm_line = growth * (1 + temp_coeff * temp_offset) * (cycles - delay)
assert close(fit_line(warm_line)[1] - growth, temp_shift, 1e-8)

# One film measured at five stops: growth errors of the blocks accumulate
tail_sums = np.cumsum(w[::-1])[::-1]
one_film_sd = sigma * np.sqrt(np.sum(tail_sums ** 2))
walk = np.cumsum(noise, axis=0)
assert close(fit_line(line[:, None] + walk)[1].std(), one_film_sd, 0.01)

print("Cycle numbers:", cycles.astype(int))
print(f"Thickness error sigma: {sigma:.1f} nm")
print(f"Mean cycle number: {mean_cycles:.0f} cycles")
print(f"Sum of squared distances S: {S:.0f} cycles^2")
print("Slope weights w:", np.round(w, 4), "1/cycle")
print(f"Slope standard deviation, formula: {slope_sd:.6f} nm/cycle")
print(f"Same, simulated, Gaussian errors: {sim_sd:.6f} nm/cycle")
print(f"Same, simulated, uniform errors: {sim_sd_flat:.6f} nm/cycle")
print(f"Simulated experiments: {trials}")
print(f"Same in angstrom: {10 * slope_sd:.5f} angstrom/cycle")
print(f"Assumed growth per cycle: {growth:.3f} nm/cycle")
print(f"Relative slope error: {100 * slope_sd / growth:.2f} %")
print(f"Assumed delay: {delay:.0f} cycles")
print("Invented readings:", readings, "nm")
print(f"Mean reading: {readings.mean():.3f} nm")
print(f"Fitted growth per cycle: {slope:.5f} nm/cycle")
print(f"Fitted intercept: {intercept:.3f} nm")
print(f"Fitted delay: {-intercept / slope:.2f} cycles")
print("Residuals:", np.round(residuals, 3), "nm")
print(f"Sum of squared residuals: {np.sum(residuals ** 2):.4f} nm^2")
print(f"Sigma estimated from residuals: {s_est:.4f} nm")
print(f"Slope error from residuals: {s_est / np.sqrt(S):.6f} nm/cycle")
print(f"95 % factor, sigma known: {z95:.3f}")
print(f"95 % factor, sigma estimated: {t95:.3f}")
print(f"95 % half-width, sigma known: {z95 * slope_sd:.5f} nm/cycle")
print(f"95 % half-width, estimated: {t95 * s_est / np.sqrt(S):.5f} nm/cycle")
print(f"Simulated coverage, sigma known: {100 * cover_known:.1f} %")
print(f"Simulated coverage, Student factor: {100 * cover_t:.1f} %")
print(f"Simulated coverage, wrong normal factor: {100 * cover_z:.1f} %")
print(f"Error from end films alone: {ends_sd:.6f} nm/cycle")
print(f"Sum of squared cycle numbers: {np.sum(cycles ** 2):.0f} cycles^2")
print(f"Random error, line through origin: {origin_sd:.6f} nm/cycle")
print(f"True intercept of the model line: {true_intercept:.2f} nm")
print(f"Bias, line through origin: {origin_bias:.6f} nm/cycle")
print(f"Assumed gauge scale error: {100 * scale_error:.1f} %")
print(f"Shift from gauge scale error: {scale_shift:.6f} nm/cycle")
print(f"Assumed run-to-run variation: {100 * run_variation:.1f} %")
print(f"Slope error from run variation: {run_sd:.6f} nm/cycle")
print(f"Thickness and run errors together: {total_sd:.6f} nm/cycle")
print(f"Assumed transient decay: {fade_cycles:.0f} cycles")
print(f"Shift from nucleation transient: {transient_shift:.6f} nm/cycle")
print(f"Assumed temperature coefficient: {100 * temp_coeff:.1f} %/K")
print(f"Assumed temperature offset: {temp_offset:.0f} K")
print(f"Shift from temperature offset: {temp_shift:.6f} nm/cycle")
print("Tail sums of weights:", np.round(tail_sums, 4) + 0.0, "1/cycle")
print(f"Slope error, one film at five stops: {one_film_sd:.6f} nm/cycle")
print("PASS")
```

Running it gives:

```
Cycle numbers: [100 200 300 400 500]
Thickness error sigma: 0.2 nm
Mean cycle number: 300 cycles
Sum of squared distances S: 100000 cycles^2
Slope weights w: [-0.002 -0.001  0.     0.001  0.002] 1/cycle
Slope standard deviation, formula: 0.000632 nm/cycle
Same, simulated, Gaussian errors: 0.000632 nm/cycle
Same, simulated, uniform errors: 0.000632 nm/cycle
Simulated experiments: 200000
Same in angstrom: 0.00632 angstrom/cycle
Assumed growth per cycle: 0.100 nm/cycle
Relative slope error: 0.63 %
Assumed delay: 10 cycles
Invented readings: [ 9.1 18.8 29.2 38.9 49.1] nm
Mean reading: 29.020 nm
Fitted growth per cycle: 0.10010 nm/cycle
Fitted intercept: -1.010 nm
Fitted delay: 10.09 cycles
Residuals: [ 0.1  -0.21  0.18 -0.13  0.06] nm
Sum of squared residuals: 0.1070 nm^2
Sigma estimated from residuals: 0.1889 nm
Slope error from residuals: 0.000597 nm/cycle
95 % factor, sigma known: 1.960
95 % factor, sigma estimated: 3.182
95 % half-width, sigma known: 0.00124 nm/cycle
95 % half-width, estimated: 0.00190 nm/cycle
Simulated coverage, sigma known: 95.0 %
Simulated coverage, Student factor: 95.0 %
Simulated coverage, wrong normal factor: 85.5 %
Error from end films alone: 0.000707 nm/cycle
Sum of squared cycle numbers: 550000 cycles^2
Random error, line through origin: 0.000270 nm/cycle
True intercept of the model line: -1.00 nm
Bias, line through origin: -0.002727 nm/cycle
Assumed gauge scale error: 1.0 %
Shift from gauge scale error: 0.001000 nm/cycle
Assumed run-to-run variation: 1.0 %
Slope error from run variation: 0.001114 nm/cycle
Thickness and run errors together: 0.001281 nm/cycle
Assumed transient decay: 50 cycles
Shift from nucleation transient: -0.000289 nm/cycle
Assumed temperature coefficient: -0.2 %/K
Assumed temperature offset: 2 K
Shift from temperature offset: -0.000400 nm/cycle
Tail sums of weights: [0.    0.002 0.003 0.003 0.002] 1/cycle
Slope error, one film at five stops: 0.001020 nm/cycle
PASS
```
